# How damping shifts and removes the zero of the Drude permittivity: a numerical check

```python
"""Zero of the real Drude permittivity in a transparent conductor.

Result under test: for
    eps(E) = eps_b - Ep^2 / (E^2 + i*G*E)
the only positive zero of Re eps is E0 = sqrt(Ep^2/eps_b - G^2), and it
exists only for G < Ep/sqrt(eps_b).
E: photon energy, Ep: bare plasma energy, G: hbar / (current decay time),
all in eV; eps_b: constant background permittivity.
The reference permittivity comes from time integration of the equation of
motion of the current, in units with hbar = 1 and energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

Ep, eps_b = 2.0, 4.0
G_mid, G_high = 0.6, 1.2
screened_sq = Ep**2 / eps_b
G_limit = np.sqrt(screened_sq)


def eps_from_motion(E, G):
    """Permittivity from the steady current driven by the field cos(E t)."""
    settle = 25.0 / G if G > 0 else 0.0
    period = 2 * np.pi / E
    times = settle + period * np.arange(64) / 64
    run = solve_ivp(lambda t, j: -G * j + Ep**2 * np.cos(E * t),
                    (0.0, settle + period), [0.0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-11)
    assert run.success
    in_phase = 2 * np.mean(run.y[0] * np.cos(E * times))
    quadrature = 2 * np.mean(run.y[0] * np.sin(E * times))
    return eps_b + 1j * (in_phase + 1j * quadrature) / E


def zero_formula(G):
    return np.sqrt(screened_sq - G**2)


def loss_peak_formula(G):
    b = 2 * screened_sq - G**2
    return np.sqrt((b + np.sqrt(b**2 + 12 * screened_sq**2)) / 6)


# Zeros found from the motion against the formula
zeros = {}
for G in (0.0, G_mid, 0.95):
    zeros[G] = brentq(lambda E: eps_from_motion(E, G).real, 0.1, 2.0,
                      xtol=1e-9)
    assert abs(zeros[G] - zero_formula(G)) < 1e-5
E0 = zeros[G_mid]
assert abs(zeros[0.0] - 1.0) < 1e-5 and abs(E0 - 0.8) < 1e-5

# At and above the limiting damping no positive zero is found
scan = np.array([0.05, 0.1, 0.2, 0.4, 0.8, 1.2, 2.0, 3.0])
for G in (G_limit, G_high):
    values = np.array([eps_from_motion(E, G).real for E in scan])
    assert np.all(values > 0) and np.all(np.diff(values) > 0)
low_value = eps_from_motion(0.05, G_high).real
static_value = eps_b - Ep**2 / G_high**2
assert abs(low_value - static_value) < 0.01  # finite energy, 0.05 eV

# Imaginary part and slope at the zero
eps2_zero = eps_from_motion(E0, G_mid).imag
assert abs(eps2_zero - eps_b * G_mid / zero_formula(G_mid)) < 1e-4
h = 1e-3
slope = (eps_from_motion(E0 + h, G_mid).real
         - eps_from_motion(E0 - h, G_mid).real) / (2 * h)
slope_formula = 2 * E0 * Ep**2 / (E0**2 + G_mid**2)**2
assert abs(slope - slope_formula) < 1e-3

# The loss peak survives when the zero is gone
peaks = {}
for G in (G_mid, G_high):
    found = minimize_scalar(lambda E: -(-1 / eps_from_motion(E, G)).imag,
                            bounds=(0.3, 1.8), method="bounded",
                            options={"xatol": 1e-6})
    peaks[G] = found.x
    assert abs(found.x - loss_peak_formula(G)) < 1e-3

# Film quantities, rough mass of heavily doped indium tin oxide
mass_ratio = 0.35
mass = mass_ratio * const.m_e
omega_p = Ep * const.e / const.hbar
density = const.epsilon_0 * mass * omega_p**2 / const.e**2
hartree_eV = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius")
density_au = mass_ratio * (Ep / hartree_eV)**2 / (4 * np.pi)
assert abs(density_au / bohr**3 / density - 1) < 1e-6
k_F = (3 * np.pi**2 * density)**(1 / 3)
E_F = (const.hbar * k_F)**2 / (2 * mass) / const.e
film = {}
for G in (G_mid, G_limit):
    tau = const.hbar / (G * const.e)
    mobility = const.e * tau / mass
    resistivity = 1 / (density * const.e * mobility)
    kl = k_F * (const.hbar * k_F / mass) * tau
    assert abs(kl - 2 * E_F / G) < 1e-8
    film[G] = (tau * 1e15, mobility * 1e4, resistivity * 100, kl)
thermal = const.k * 300 / const.e / E_F
wavelength = {E: const.h * const.c / (E * const.e) * 1e9
              for E in (zeros[0.0], E0)}


# Neglected effects, sized at the middle damping
def drude_real(E, G):
    return eps_b - Ep**2 / (E**2 + G**2)


def eps_memory(E, G, W):
    """Causal scattering memory M = G/(1 - iE/W); its real part falls with E."""
    return eps_b - Ep**2 / (E * (E + 1j * G / (1 - 1j * E / W)))


W = 2.0
assert abs(brentq(lambda E: eps_memory(E, G_mid, 1e7).real, 0.2, 2)
           - E0) < 1e-5
grid = np.linspace(0.002, 3.0, 3000)
assert np.all(eps_memory(grid, G_mid, W).imag > 0)
zero_memory = brentq(lambda E: eps_memory(E, G_mid, W).real, 0.2, 2)
limit_memory = brentq(lambda G: eps_memory(grid, G, W).real.min(), 0.5, 1.2)

mass_factor = 1.1
zero_mass = brentq(lambda E: eps_b - Ep**2 / mass_factor
                   / (E**2 + G_mid**2), 0.2, 2)

gap = 4.0
zero_interband = brentq(lambda E: drude_real(E, G_mid) - eps_b + 1
                        + (eps_b - 1) / (1 - (E / gap)**2), 0.2, 2)

E_TO, lattice_strength = 0.05, 5.0


def with_lattice(E, G):
    return drude_real(E, G) + lattice_strength * E_TO**2 / (E_TO**2 - E**2)


zero_lattice = brentq(lambda E: with_lattice(E, G_mid), 0.2, 2)
lattice_only = brentq(lambda E: with_lattice(E, G_high), 0.0501, 0.3)
assert np.all(with_lattice(np.linspace(lattice_only + 1e-3, 3, 2000),
                           G_high) > 0)
shifts = {"memory": zero_memory - E0, "mass": zero_mass - E0,
          "interband": zero_interband - E0, "lattice": zero_lattice - E0}
assert max(shifts, key=lambda name: abs(shifts[name])) == "memory"

# If Ep were read as the screened plasma energy
zero_other = np.sqrt(Ep**2 - G_mid**2)

print(f"Bare plasma energy: {Ep:.1f} eV")
print(f"Background permittivity: {eps_b:.1f}")
print(f"Limiting damping: {G_limit:.3f} eV")
for G, zero in zeros.items():
    print(f"Zero of Re eps at damping {G:.2f} eV: {zero:.4f} eV")
print(f"Wavelength of undamped zero: {wavelength[zeros[0.0]]:.0f} nm")
print(f"Wavelength of zero at 0.6 eV damping: {wavelength[E0]:.0f} nm")
print(f"Im eps at zero, damping 0.6 eV: {eps2_zero:.3f}")
print(f"Slope of Re eps at that zero: {slope:.3f} per eV")
print(f"Re eps at E -> 0, damping {G_high:.1f} eV: {static_value:.3f}")
print(f"Re eps at 0.05 eV, damping {G_high:.1f} eV: {low_value:.3f}")
for G, peak in peaks.items():
    print(f"Loss peak at damping {G:.1f} eV: {peak:.3f} eV")
print(f"Zero if 2 eV were screened, damping 0.6 eV: {zero_other:.3f} eV")
print(f"Rough effective mass: {mass_ratio:.2f} electron masses")
print(f"Carrier density: {density * 1e-6:.3e} cm^-3")
print(f"Fermi energy: {E_F:.3f} eV")
for G, (tau_fs, mob, rho, kl) in film.items():
    print(f"Damping {G:.1f} eV: scattering time {tau_fs:.3f} fs")
    print(f"Damping {G:.1f} eV: mobility {mob:.2f} cm2/Vs")
    print(f"Damping {G:.1f} eV: resistivity {rho:.2e} ohm cm")
    print(f"Damping {G:.1f} eV: kF*l {kl:.2f}")
    print(f"Damping {G:.1f} eV: localization scale {1 / kl**2:.3f}")
print(f"kT/E_F at 300 K: {thermal:.4f}")
print(f"Memory energy W (illustrative): {W:.1f} eV")
print(f"Zero with scattering memory: {zero_memory:.3f} eV")
print(f"Shift from scattering memory: {shifts['memory']:+.3f} eV")
print(f"Limiting dc damping with memory: {limit_memory:.3f} eV")
print(f"Shift from mass times {mass_factor:.1f}: {shifts['mass']:+.3f} eV")
print(f"Rough optical gap: {gap:.1f} eV")
print(f"Shift from interband dispersion: {shifts['interband']:+.3f} eV")
print(f"Rough lattice oscillator energy: {E_TO:.2f} eV")
print(f"Rough lattice oscillator strength: {lattice_strength:.1f}")
print(f"Shift from lattice: {shifts['lattice']:+.4f} eV")
print(f"Zero with lattice at damping {G_high:.1f} eV: {lattice_only:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Bare plasma energy: 2.0 eV
Background permittivity: 4.0
Limiting damping: 1.000 eV
Zero of Re eps at damping 0.00 eV: 1.0000 eV
Zero of Re eps at damping 0.60 eV: 0.8000 eV
Zero of Re eps at damping 0.95 eV: 0.3122 eV
Wavelength of undamped zero: 1240 nm
Wavelength of zero at 0.6 eV damping: 1550 nm
Im eps at zero, damping 0.6 eV: 3.000
Slope of Re eps at that zero: 6.400 per eV
Re eps at E -> 0, damping 1.2 eV: 1.222
Re eps at 0.05 eV, damping 1.2 eV: 1.227
Loss peak at damping 0.6 eV: 0.955 eV
Loss peak at damping 1.2 eV: 0.824 eV
Zero if 2 eV were screened, damping 0.6 eV: 1.908 eV
Rough effective mass: 0.35 electron masses
Carrier density: 1.015e+21 cm^-3
Fermi energy: 1.052 eV
Damping 0.6 eV: scattering time 1.097 fs
Damping 0.6 eV: mobility 5.51 cm2/Vs
Damping 0.6 eV: resistivity 1.12e-03 ohm cm
Damping 0.6 eV: kF*l 3.51
Damping 0.6 eV: localization scale 0.081
Damping 1.0 eV: scattering time 0.658 fs
Damping 1.0 eV: mobility 3.31 cm2/Vs
Damping 1.0 eV: resistivity 1.86e-03 ohm cm
Damping 1.0 eV: kF*l 2.10
Damping 1.0 eV: localization scale 0.226
kT/E_F at 300 K: 0.0246
Memory energy W (illustrative): 2.0 eV
Zero with scattering memory: 0.951 eV
Shift from scattering memory: +0.151 eV
Limiting dc damping with memory: 0.781 eV
Shift from mass times 1.1: -0.059 eV
Rough optical gap: 4.0 eV
Shift from interband dispersion: -0.018 eV
Rough lattice oscillator energy: 0.05 eV
Rough lattice oscillator strength: 5.0
Shift from lattice: +0.0030 eV
Zero with lattice at damping 1.2 eV: 0.112 eV
ALL CHECKS PASSED
```
